**Resistance drift R ∝ t^ν from a flat spectrum of relaxation barriers**

Centres with barrier E relax with lifetime τ(E) = τ0 exp(E/kTa), and a flat barrier density G on [Emin, Emax] gives a relaxed density N = G kTa [Ein(t/τmin) − Ein(t/τmax)], which equals G[kTa ln(t/τ0) + γ kTa − Emin] for τmin ≪ t ≪ τmax, with γ Euler's constant. If unrelaxed centres are acceptors that stay almost fully ionized, flat gap states of density D pin the Fermi level and nondegenerate holes carry the current, then in this window R(t) = R(0)(e^γ t/τmin)^ν with ν = (G/D)(Ta/Tr), where Ta and Tr are the anneal and read temperatures. The program asserts that quadrature over E reproduces the Ein formula, its early and late limits, its logarithmic slope, the γ offset, the 10–90 % front width, the kernel moments γ and π²/6, and the rates for quadratic and exponential spectra. It solves the Fermi–Dirac neutrality equation by root-finding and asserts the pinned Fermi level, the power law with its e^{γν} factor, the implicit-differentiation formula for the local exponent, and the loss of a constant exponent at small D. It also asserts the results for a back reaction, a Meyer–Neldel prefactor and a cooler hold after a hot anneal. For round model parameters at 300 K with G/D = 0.1, the front moves 0.0595 eV per decade and the exponent fitted from 1 s to 1e8 s is 0.09997, while for D = 1e16 cm⁻³eV⁻¹ the local exponent doubles from 0.0160 to 0.0328. The back-reaction slope factor 0.8737 is printed in complex format with a zero imaginary part.

## Verification by program

```python
# Result under test: resistance drift from a flat spectrum of relaxation barriers.
# Centres with barrier E relax with tau(E)=tau0*exp(E/kTa); barrier density G on [Emin,Emax].
# Relaxed number N = G*kTa*[Ein(t/tau_min)-Ein(t/tau_max)], Ein(x)=E1(x)+ln x+gamma,
# so N = G*(kTa*ln(t/tau0)+gamma*kTa-Emin) for tau_min << t << tau_max.
# Unrelaxed centres are acceptors at EA, almost all ionized; flat gap states D (neutral level E0) pin EF:
# R(t)=R(0)*(exp(gamma)*t/tau_min)**nu, nu=(G/D)*(Ta/Tr); Ta anneal, Tr read temperature.
# "width" = N/G in eV. Units: eV, s, K, cm. Valence band edge at zero energy.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import expit, gamma as Gamma

mp.mp.dps = 50
kB = sc.k / sc.e
hartree = sc.physical_constants["Hartree energy in eV"][0]
eg = np.euler_gamma
T, tau0, Emin, Emax = 300.0, 1e-13, 0.5, 1.8
G, D, Eg, E0, EA, mu = 1e19, 1e20, 0.9, 0.4, 0.05, 1.0
kT = kB * T

def gauss(a, b, panels=200, order=10):
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(a, b, panels + 1)
    half = 0.5 * (edges[1] - edges[0])
    mid = 0.5 * (edges[1:] + edges[:-1])
    return (mid[:, None] + half * x).ravel(), np.tile(half * w, panels)

E, wE = gauss(Emin, Emax)
def rate(temp):
    return np.exp(-E / (kB * temp)) / tau0
def width(t, temp=T, shape=1.0):
    return np.sum(wE * shape * -np.expm1(-t * rate(temp)))
def dlnt(fun, t, h):
    return (fun(t * np.exp(h)) - fun(t * np.exp(-h))) / (2 * h)
def Ein(x):
    x = mp.mpf(x)
    return mp.e1(x) + mp.log(x) + mp.euler
def front(t, temp=T):
    return kB * temp * np.log(t / tau0)
def close(a, b, tol):
    return abs(a / b - 1) < tol
tmin, tmax = tau0 * np.exp(Emin / kT), tau0 * np.exp(Emax / kT)

# relaxed amount, its limits and its slope
for t in [1e-8, tmin, 1e-3, 1.0, 1e8, tmax, 1e19]:
    assert close(width(t), kT * float(Ein(t / tmin) - Ein(t / tmax)), 1e-10)
for t in [tmin / 10, tmin, 1.0, 1e8, tmax]:
    assert close(dlnt(width, t, 1e-3), kT * (np.exp(-t / tmax) - np.exp(-t / tmin)), 1e-6)
assert close(width(1e-8), kT * 1e-8 / tmin, 1e-3)
assert close(width(50 * tmax), Emax - Emin, 1e-12)
offset = (Emin + width(1e4) - front(1e4)) / kT
assert abs(offset - eg) < 1e-9
surv = lambda e, level: np.exp(-1e4 / (tau0 * np.exp(e / kT))) - level
w1090 = brentq(surv, Emin, Emax, args=(0.9,)) - brentq(surv, Emin, Emax, args=(0.1,))
assert close(w1090, kT * np.log(np.log(10) / np.log(10 / 9)), 1e-8)

# kernel moments and non-flat spectra
y, wy = gauss(-6.0, 45.0)
ker = wy * np.exp(-y - np.exp(-y))
kmean = np.sum(ker * y)
kvar = np.sum(ker * (y - kmean) ** 2)
assert abs(ker.sum() - 1) < 1e-12 and abs(kmean - eg) < 1e-11 and abs(kvar - np.pi**2 / 6) < 1e-10
quadr = lambda e: 1 + 0.5 * (e - 1) + 2.0 * (e - 1) ** 2
a_exp = 5.0
sl_exp = {}
for t in [1.0, 1e4]:
    s = dlnt(lambda u: width(u, shape=quadr(E)), t, 1e-3) / kT
    assert close(s, quadr(front(t) + eg * kT) + np.pi**2 / 12 * kT**2 * 4.0, 1e-8)
    sl_exp[t] = dlnt(lambda u: width(u, shape=np.exp(a_exp * (E - 1))), t, 1e-3) / kT
    assert close(sl_exp[t], np.exp(a_exp * (front(t) - 1)) * Gamma(1 - a_exp * kT), 1e-7)

# electrons and holes: Fermi-Dirac quadrature and charge neutrality
u, wu = gauss(0.0, 8.0, 40)
Eq, wq = gauss(0.0, Eg)
def band(dist, temp):
    pref = (2 * sc.m_e * sc.k * temp / sc.hbar**2) ** 1.5 / (2 * np.pi**2) * 1e-6
    return pref * np.sum(wu * 2 * u**2 * expit(-(u**2 + dist / (kB * temp))))
def solve(t, Ta=T, Tr=T, Dg=D):
    NA, k = G * (Emax - Emin - width(t, Ta)), kB * Tr
    def charge(ef):
        filled = np.sum(wq * expit((ef - Eq) / k))
        return (band(ef, Tr) - band(Eg - ef, Tr) + Dg * (E0 - filled)
                - NA * expit((ef - EA) / k)) * 1e-19
    ef = brentq(charge, -0.1, Eg + 0.1, xtol=1e-15)
    p, n = band(ef, Tr), band(Eg - ef, Tr)
    return ef, p, n, NA, 1 / (sc.e * mu * (p + n))
def nu_num(t, **kw):
    return dlnt(lambda s: np.log(solve(s, **kw)[4]), t, 0.02)
def nu_implicit(t, Ta, Tr):
    ef, p, n, NA, _ = solve(t, Ta, Tr)
    k = kB * Tr
    fA = expit((ef - EA) / k)
    Deff = D * (expit(ef / k) - expit((ef - Eg) / k)) + (p + n) / k + NA * fA * (1 - fA) / k
    return G * kB * Ta * fA / Deff * (p - n) / ((p + n) * k)
NV = 2 * (sc.m_e * sc.k * T / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-6
z = np.exp(-0.15 / kT)
assert close(band(0.15, T), NV * z * (1 - z / 2**1.5), 1e-5)
assert close(np.sum(wq * expit((0.05 - Eq) / kT)),
             kT * (np.log1p(np.exp(0.05 / kT)) - np.log1p(np.exp((0.05 - Eg) / kT))), 1e-11)
# the implicit formula uses Boltzmann derivatives, accurate to a few 1e-6 here
for t, Ta in [(1.0, T), (1e4, T), (1e8, T), (1e2, 350.0)]:
    nn = nu_num(t, Ta=Ta)
    assert close(nn, nu_implicit(t, Ta, T), 2e-5)
    assert 1e-4 < 1 - nn / (G / D * Ta / T) < 2e-3
nu = G / D
start = solve(0.0)
rows = []
for t in [1.0, 1e4, 1e8]:
    st = solve(t)
    law = (np.exp(eg) * t / tmin) ** nu
    assert abs(st[0] - (E0 - st[3] / D)) < 1e-4
    assert abs(np.log(st[4] / start[4] / law)) < 3e-3
    assert abs(np.log(st[4] / start[4] / (t / tmin) ** nu)) > 0.05
    rows.append((t, st, law, nu_num(t)))
ts = np.logspace(0, 8, 17)
nufit = np.polyfit(np.log(ts), [np.log(solve(t)[4]) for t in ts], 1)[0]
assert close(nufit, nu, 1e-3)
Dlow = 1e16
nlow1, nlow8 = nu_num(1.0, Dg=Dlow), nu_num(1e8, Dg=Dlow)
assert nlow8 / nlow1 > 1.5 and nlow8 < 1e-3 * G / Dlow

# back reaction: diagonalized two-state generator (unrelaxed, relaxed)
Delta = 0.05
b = np.exp(-Delta / kT)
lam, V = np.linalg.eig(np.array([[-1.0, b], [1.0, -b]]))
c = np.linalg.solve(V, [1.0, 0.0])
def width_rev(t):
    return np.sum(wE * sum(V[1, j] * c[j] * np.exp(lam[j] * rate(T) * t) for j in range(2)))
assert close(width_rev(1.0), kT * (np.log((1 + b) / tmin) + eg) / (1 + b), 1e-8)
rev = dlnt(width_rev, 1.0, 1e-2) / kT
assert close(rev, 1 / (1 + b), 1e-7)

# Meyer-Neldel prefactor
TMN, tau00 = 750.0, 1e-7
tauMN = tau00 * np.exp(-E / (kB * TMN)) * np.exp(E / kT)
mn = dlnt(lambda t: np.sum(wE * -np.expm1(-t / tauMN)), 1e4, 1e-3) / kT
assert close(mn, 1 / (1 - T / TMN), 1e-6)

# drift at T after a hotter anneal
Ta, ta = 350.0, 1e2
tc = tau0 * (ta / tau0) ** (Ta / T)
pre = {}
for r in [1e-3, 1e-2, 1.0]:
    pre[r] = dlnt(lambda t: np.sum(wE * -np.expm1(-ta * rate(Ta) - t * rate(T))), r * tc, 1e-2) / kT
    assert close(pre[r], r * quad(lambda v: np.exp(-v * r - v ** (T / Ta)), 0, np.inf)[0], 1e-4)
assert close(pre[1e-3], Gamma(1 + Ta / T) * 1e-3, 3e-3)

print(f"T = {T:g} K, kT = {kT:.6f} eV, tau0 = {tau0:g} s")
print(f"Emin = {Emin} eV, Emax = {Emax} eV")
print(f"G = {G:g}, D = {D:g} cm^-3 eV^-1")
print(f"Eg = {Eg}, E0 = {E0}, EA = {EA} eV; m* = m_e; mu = {mu:g} cm^2/Vs")
print(f"NV = {NV:.4e} cm^-3, D*kT = {D*kT:.4e} cm^-3")
print(f"tau_min = {tmin:.4e} s, tau_max = {tmax:.4e} s")
print(f"front speed = {kT*np.log(10):.5f} eV/decade = {kT*np.log(10)/hartree:.4e} Eh/decade")
print(f"10-90 width = {w1090:.5f} eV = {w1090/kT:.4f} kT")
print(f"equal-area offset = {offset:.6f} kT = {offset*kT:.5f} eV")
print(f"kernel mean = {kmean:.6f}, variance = {kvar:.6f} (kT units)")
print(f"t0 = tau_min*exp(-gamma) = {tmin*np.exp(-eg):.4e} s")
print(f"nu = G/D = {nu:.4f}; factor per decade = {10**nu:.4f}; exp(gamma*nu) = {np.exp(eg*nu):.4f}")
print(f"t = 0: NA = {start[3]:.4e} cm^-3, EF = {start[0]:.5f} eV")
print(f"  p = {start[1]:.4e} cm^-3, rho = {start[4]:.4e} Ohm cm")
for t, st, law, nl in rows:
    print(f"t = {t:g} s: E* = {front(t):.5f} eV, equal-area front = {Emin+width(t):.5f} eV")
    print(f"  N = {G*width(t):.4e}, NA = {st[3]:.4e} cm^-3, EF = {st[0]:.5f} eV")
    print(f"  p = {st[1]:.4e}, n = {st[2]:.4e} cm^-3, rho = {st[4]:.4e} Ohm cm")
    print(f"  R/R(0) full = {st[4]/start[4]:.4f}, power law = {law:.4f}")
    print(f"  local nu = {nl:.6f}, implicit formula = {nu_implicit(t, T, T):.6f}")
print(f"fitted nu, 1 s to 1e8 s = {nufit:.6f}")
print(f"saturation R/R(0): linear closure = {np.exp(nu*(Emax-Emin)/kT):.1f}, full = {solve(50*tmax)[4]/start[4]:.1f}")
print(f"anneal {Ta:g} K for {ta:g} s: kTa = {kB*Ta:.6f} eV, E* = {front(ta, Ta):.5f} eV")
print(f"  read {T:g} K: nu = {nu_num(ta, Ta=Ta):.6f}, (G/D)Ta/Tr = {nu*Ta/T:.6f}")
print(f"  tc = {tc:.4e} s, Gamma(1+Ta/T) = {Gamma(1+Ta/T):.4f}")
for r in pre:
    print(f"  later drift at {T:g} K, t/tc = {r:g}: nu/(G/D) = {pre[r]:.5f}")
print(f"unpinned D = {Dlow:g} cm^-3 eV^-1: nu(1 s) = {nlow1:.5f}, nu(1e8 s) = {nlow8:.5f}")
print(f"G~exp(a(E-1 eV)), a = {a_exp:g} /eV: a kT = {a_exp*kT:.5f}, Gamma(1-a kT) = {Gamma(1-a_exp*kT):.5f}")
print(f"  slope/(G kT) at 1 s = {sl_exp[1.0]:.5f}, at 1e4 s = {sl_exp[1e4]:.5f}")
print(f"back reaction Delta = {Delta} eV: b = {b:.5f}, slope factor = {rev:.5f}")
print(f"Meyer-Neldel TMN = {TMN:g} K, tau00 = {tau00:g} s: slope factor = {mn:.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
T = 300 K, kT = 0.025852 eV, tau0 = 1e-13 s
Emin = 0.5 eV, Emax = 1.8 eV
G = 1e+19, D = 1e+20 cm^-3 eV^-1
Eg = 0.9, E0 = 0.4, EA = 0.05 eV; m* = m_e; mu = 1 cm^2/Vs
NV = 2.5094e+19 cm^-3, D*kT = 2.5852e+18 cm^-3
tau_min = 2.5097e-05 s, tau_max = 1.7325e+17 s
front speed = 0.05953 eV/decade = 2.1876e-03 Eh/decade
10-90 width = 0.07974 eV = 3.0844 kT
equal-area offset = 0.577216 kT = 0.01492 eV
kernel mean = 0.577216, variance = 1.644934 (kT units)
t0 = tau_min*exp(-gamma) = 1.4091e-05 s
nu = G/D = 0.1000; factor per decade = 1.2589; exp(gamma*nu) = 1.0594
t = 0: NA = 1.3000e+19 cm^-3, EF = 0.27003 eV
  p = 7.2982e+14 cm^-3, rho = 8.5521e+03 Ohm cm
t = 1 s: E* = 0.77384 eV, equal-area front = 0.78877 eV
  N = 2.8877e+18, NA = 1.0112e+19 cm^-3, EF = 0.29889 eV
  p = 2.3907e+14, n = 2.0012e+09 cm^-3, rho = 2.6108e+04 Ohm cm
  R/R(0) full = 3.0528, power law = 3.0557
  local nu = 0.099957, implicit formula = 0.099958
t = 10000 s: E* = 1.01195 eV, equal-area front = 1.02687 eV
  N = 5.2687e+18, NA = 7.7313e+18 cm^-3, EF = 0.32269 eV
  p = 9.5196e+13, n = 5.0256e+09 cm^-3, rho = 6.5562e+04 Ohm cm
  R/R(0) full = 7.6662, power law = 7.6755
  local nu = 0.099976, implicit formula = 0.099976
t = 1e+08 s: E* = 1.25006 eV, equal-area front = 1.26498 eV
  N = 7.6498e+18, NA = 5.3502e+18 cm^-3, EF = 0.34650 eV
  p = 3.7901e+13, n = 1.2623e+10 cm^-3, rho = 1.6462e+05 Ohm cm
  R/R(0) full = 19.2496, power law = 19.2799
  local nu = 0.099929, implicit formula = 0.099929
fitted nu, 1 s to 1e8 s = 0.099969
saturation R/R(0): linear closure = 152.7, full = 149.4
anneal 350 K for 100 s: kTa = 0.030161 eV, E* = 1.04171 eV
  read 300 K: nu = 0.116637, (G/D)Ta/Tr = 0.116667
  tc = 3.1623e+04 s, Gamma(1+Ta/T) = 1.0823
  later drift at 300 K, t/tc = 0.001: nu/(G/D) = 0.00108
  later drift at 300 K, t/tc = 0.01: nu/(G/D) = 0.01069
  later drift at 300 K, t/tc = 1: nu/(G/D) = 0.48959
unpinned D = 1e+16 cm^-3 eV^-1: nu(1 s) = 0.01600, nu(1e8 s) = 0.03281
G~exp(a(E-1 eV)), a = 5 /eV: a kT = 0.12926, Gamma(1-a kT) = 1.09341
  slope/(G kT) at 1 s = 0.35293, at 1e4 s = 1.16073
back reaction Delta = 0.05 eV: b = 0.14456, slope factor = 0.87370+0.00000j
Meyer-Neldel TMN = 750 K, tau00 = 1e-07 s: slope factor = 1.66667
ALL CHECKS PASSED
```
